# Why Vertical Ionization of an Oxygen Vacancy Costs More Than Thermal Ionization: test program

```python
"""
Result under test: vertical ionization of a vacancy to the band edge costs
more than thermal ionization by the relaxation energy of the FINAL charge
state, measured from the initial geometry:
    E_vertical - E_thermal = E_final(R_initial) - E_final(R_final).
Initial state: neutral vacancy, two trapped electrons.
Final state: one trapped electron, the other at rest at the band edge.

Part 1: electron-lattice model with four cations; u = outward displacement
in nm, energies in eV, zero of electron energy at the band edge.
Part 2: one mass-weighted coordinate Q in sqrt(amu)*angstrom, with different
phonon energies in the two charge states and quantum nuclear motion.
Part 3: sizes of effects left out of part 2.
All material parameters are rough, round model inputs.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import root
from scipy.integrate import solve_ivp

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9      # eV nm
KB = const.k / const.e                                    # eV/K
EPS_FAST, EPS_STATIC = 4.4, 25.0

# ---------- Part 1: why the ions move, and where the energy goes ----------
CATION_CHARGE = 2.5
DISTANCE = 0.21              # nm, vacancy to cation
ATTRACTION = CATION_CHARGE * COULOMB / EPS_FAST
LEVEL, CATION_LEVEL = -2.9, 1.0
HOPPING, DECAY = 0.5, 0.1    # eV, nm
REPULSION = 1.5              # eV, between two trapped electrons
SPRINGS = np.array([2400.0, 2600.0, 2800.0, 3000.0])    # eV/nm^2
CUBIC = 3.0                  # 1/nm, relative spring anharmonicity


def trapped_level(u):
    """Lowest electron level and its Hellmann-Feynman gradient."""
    hop = HOPPING * np.exp(-u / DECAY)
    h = np.diag([LEVEL] + [CATION_LEVEL] * 4).astype(float)
    h[0, 0] -= ATTRACTION * np.sum(1 / (DISTANCE + u) - 1 / DISTANCE)
    h[0, 1:] = -hop
    h[1:, 0] = -hop
    values, vectors = np.linalg.eigh(h)
    c = vectors[:, 0]
    slope = (c[0]**2 * ATTRACTION / (DISTANCE + u)**2
             + 2 * c[0] * c[1:] * hop / DECAY)
    return values[0], slope


def energy(n, u, springs):
    lattice = np.sum(0.5 * springs * u**2 * (1 + CUBIC * u))
    return n * trapped_level(u)[0] + (REPULSION if n == 2 else 0.0) + lattice


def gradient(n, u, springs):
    return n * trapped_level(u)[1] + springs * (u + 1.5 * CUBIC * u**2)


def relaxed(n, springs):
    u = root(lambda x: gradient(n, x, springs), np.zeros(4), tol=1e-12).x
    assert np.max(np.abs(gradient(n, u, springs))) < 1e-7
    step = 1e-5
    hessian = np.array([(gradient(n, u + step * d, springs)
                         - gradient(n, u - step * d, springs)) / (2 * step)
                        for d in np.eye(4)])
    assert np.min(np.linalg.eigvalsh((hessian + hessian.T) / 2)) > 0
    return u


def ionization(springs):
    u_start, u_end = relaxed(2, springs), relaxed(1, springs)
    start = energy(2, u_start, springs)
    vertical = energy(1, u_start, springs) - start
    thermal = energy(1, u_end, springs) - start
    return u_start, u_end, vertical, thermal


u_neutral, u_plus, vertical_model, thermal_model = ionization(SPRINGS)
gap_model = vertical_model - thermal_model
assert gap_model > 0.01
assert np.all(u_plus > u_neutral)

# Force just after ionization, from energies only, against the pull that
# the departed electron had exerted.
step = 1e-5
force_after = np.array([-(energy(1, u_neutral + step * d, SPRINGS)
                          - energy(1, u_neutral - step * d, SPRINGS))
                        / (2 * step) for d in np.eye(4)])
lost_pull = trapped_level(u_neutral)[1]
assert np.allclose(force_after, lost_pull, atol=1e-4)
assert np.all(force_after > 0)

# Release the ions with friction and accumulate the heat separately.
# Time is in units of sqrt(mass / mean spring constant).
MEAN_SPRING, FRICTION = SPRINGS.mean(), 0.6


def damped_motion(_, y):
    u, v = y[:4], y[4:8]
    acceleration = -gradient(1, u, SPRINGS) / MEAN_SPRING - FRICTION * v
    heating = MEAN_SPRING * FRICTION * np.dot(v, v)
    return np.concatenate([v, acceleration, [heating]])


motion = solve_ivp(damped_motion, (0, 80),
                   np.concatenate([u_neutral, np.zeros(5)]),
                   method="DOP853", rtol=1e-9, atol=1e-12)
assert motion.success
heat = motion.y[8, -1]
assert np.allclose(motion.y[:4, -1], u_plus, atol=1e-7)
assert abs(heat - gap_model) < 1e-6

# Stiff-lattice law: excess = half the sum of force^2 / spring constant.
linear_estimate = 0.5 * np.sum(lost_pull**2 / SPRINGS)
stiff = 100 * SPRINGS
u_stiff, _, vertical_stiff, thermal_stiff = ionization(stiff)
gap_stiff = vertical_stiff - thermal_stiff
stiff_estimate = 0.5 * np.sum(trapped_level(u_stiff)[1]**2 / stiff)
assert abs(gap_stiff / stiff_estimate - 1) < 0.02
_, _, vertical_double, thermal_double = ionization(2 * stiff)
assert abs(gap_stiff / (vertical_double - thermal_double) - 2) < 0.04

# ---------- Part 2: worked example with quantum ions ----------
THERMAL = 2.4                # eV
SHIFT_NM = 0.010             # outward motion of each of four Hf ions
MASS_HF = 178.5              # amu
PHONON_I, PHONON_F = 0.022, 0.025        # eV
HBAR2 = const.hbar**2 / (const.atomic_mass * 1e-20) / const.e
delta_q = np.sqrt(4 * MASS_HF) * SHIFT_NM * 10
k_i, k_f = PHONON_I**2 / HBAR2, PHONON_F**2 / HBAR2
relax_final = 0.5 * k_f * delta_q**2
relax_initial = 0.5 * k_i * delta_q**2
vertical = THERMAL + relax_final
capture = THERMAL - relax_initial

spacing = 0.04
q = np.arange(-5.0, 8.0, spacing)
offset = np.subtract.outer(np.arange(q.size), np.arange(q.size))
safe = np.where(offset == 0, 1, offset)
kinetic = HBAR2 / (2 * spacing**2) * np.where(
    offset == 0, np.pi**2 / 3, 2 * (-1.0)**np.abs(offset) / safe**2)
levels_i, states_i = np.linalg.eigh(kinetic + np.diag(0.5 * k_i * q**2))
levels_f, states_f = np.linalg.eigh(
    kinetic + np.diag(THERMAL + 0.5 * k_f * (q - delta_q)**2))
weights = (states_f.T @ states_i)**2       # row: final, column: initial
transition = levels_f[:, None] - levels_i[None, :]


def absorption(temperature):
    """Mean and standard deviation from explicit overlap sums."""
    if temperature == 0:
        population = np.zeros(q.size)
        population[0] = 1.0
    else:
        population = np.exp(-(levels_i - levels_i[0]) / (KB * temperature))
        population /= population.sum()
    line = weights * population[None, :]
    mean = np.sum(line * transition)
    return mean, np.sqrt(np.sum(line * (transition - mean)**2))


def absorption_formula(temperature):
    s = HBAR2 / (2 * PHONON_I)
    if temperature > 0:
        s /= np.tanh(PHONON_I / (2 * KB * temperature))
    dk = k_f - k_i
    return (vertical + 0.5 * dk * s,
            np.sqrt((k_f * delta_q)**2 * s + 0.5 * dk**2 * s**2))


spectra = {}
for temperature in (0, 300, 400):
    spectra[temperature] = absorption(temperature)
    assert np.allclose(spectra[temperature], absorption_formula(temperature),
                       atol=1e-6)

zero_phonon = levels_f[0] - levels_i[0]
assert abs(zero_phonon - THERMAL - 0.5 * (PHONON_F - PHONON_I)) < 1e-7
zero_weight = weights[0, 0]
phonon_sum = PHONON_I + PHONON_F
zero_weight_formula = (2 * np.sqrt(PHONON_I * PHONON_F) / phonon_sum
                       * np.exp(-delta_q**2 * PHONON_I * PHONON_F
                                / (HBAR2 * phonon_sum)))
assert abs(zero_weight / zero_weight_formula - 1) < 1e-4
capture_mean = np.sum(weights[0, :] * transition[0, :])
capture_formula = capture + 0.5 * (k_f - k_i) * HBAR2 / (2 * PHONON_F)
assert abs(capture_mean - capture_formula) < 1e-6
assert capture_mean < zero_phonon < spectra[0][0]

# ---------- Part 3: sizes of neglected effects ----------
T_USE = 300.0
MASS_LIGHT, MASS_HEAVY = 0.2, 1.0          # in electron masses
PHONON_LO = 0.07                          # eV
RYDBERG = const.value("Rydberg constant times hc in eV")
HBAR2_2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2


def field_lowering(field, permittivity):
    return 2 * np.sqrt(COULOMB * field / permittivity)


def field_absorption(field, mass):
    return (HBAR2_2M / mass * field**2)**(1 / 3)


def polaron_shift(mass):
    return ((1 / EPS_FAST - 1 / EPS_STATIC)
            * np.sqrt(RYDBERG * mass * PHONON_LO))


def binding(mass, permittivity):
    return RYDBERG * mass / permittivity**2


tunnel_exponent = (4 / 3 * THERMAL**1.5
                   / (np.sqrt(HBAR2_2M / MASS_LIGHT) * 0.3))
anharmonic = abs(relax_final * CUBIC * SHIFT_NM)
photon = const.h * const.c / const.e * 1e9                  # eV nm
fwhm = 2 * np.sqrt(2 * np.log(2))

print("FOUR-CATION MODEL (illustrates the cause)")
print(f"cation charge {CATION_CHARGE} e, distance {DISTANCE} nm")
print(f"levels: vacancy {LEVEL}, cation {CATION_LEVEL} eV")
print(f"hopping {HOPPING} eV, decay length {DECAY} nm")
print(f"electron repulsion {REPULSION} eV")
print("springs (eV/nm^2):", SPRINGS)
print(f"relative cubic coefficient {CUBIC} 1/nm")
print("neutral displacements (nm):", np.round(u_neutral, 4))
print("positive displacements (nm):", np.round(u_plus, 4))
print("outward force after loss (eV/nm):", np.round(force_after, 2))
print(f"model thermal energy: {thermal_model:.4f} eV")
print(f"model vertical energy: {vertical_model:.4f} eV")
print(f"model excess: {gap_model:.4f} eV")
print(f"heat from damped motion: {heat:.4f} eV")
print(f"linear-force estimate: {linear_estimate:.4f} eV")
print(f"excess, springs x100: {gap_stiff * 1000:.3f} meV")
print(f"estimate, springs x100: {stiff_estimate * 1000:.3f} meV")
print("WORKED EXAMPLE (rough hafnia-like inputs)")
print(f"thermal energy: {THERMAL:.3f} eV")
print(f"Hf shift {SHIFT_NM:.3f} nm, Hf mass {MASS_HF} amu")
print(f"phonon before {PHONON_I*1000:.0f}, after {PHONON_F*1000:.0f} meV")
print(f"coordinate shift: {delta_q:.4f} sqrt(amu) angstrom")
print(f"final-state relaxation: {relax_final:.4f} eV")
print(f"initial-state relaxation: {relax_initial:.4f} eV")
print(f"vertical ionization: {vertical:.4f} eV")
print(f"vertical capture release: {capture:.4f} eV")
print(f"wavelength of thermal energy: {photon / THERMAL:.1f} nm")
print(f"wavelength of vertical energy: {photon / vertical:.1f} nm")
print(f"relaxation / final phonon: {relax_final / PHONON_F:.2f}")
print(f"zero-phonon energy: {zero_phonon:.4f} eV")
print(f"zero-phonon weight at 0 K: {zero_weight:.2e}")
print(f"mean capture release at 0 K: {capture_mean:.4f} eV")
for temperature, (mean, sigma) in spectra.items():
    print(f"{temperature} K: mean {mean:.4f}, Gaussian FWHM "
          f"{fwhm * sigma:.3f} eV")
print("NEGLECTED EFFECTS (rough sizes)")
print(f"permittivity: fast {EPS_FAST}, static {EPS_STATIC}")
print(f"electron masses {MASS_LIGHT}, {MASS_HEAVY} m_e")
print(f"LO phonon {PHONON_LO * 1000:.0f} meV")
print(f"cubic anharmonicity: {anharmonic * 1000:.1f} meV")
print(f"spin term kT ln2, 300 K: {KB*T_USE*np.log(2)*1000:.1f} meV")
print("mode entropy term, 300 K: "
      f"{KB * T_USE * np.log(PHONON_F / PHONON_I) * 1000:.1f} meV")
for label, field in (("1 MV/cm", 0.1), ("3 MV/cm", 0.3)):
    print(f"Poole-Frenkel {label}: fast {field_lowering(field, EPS_FAST):.3f},"
          f" static {field_lowering(field, EPS_STATIC):.3f} eV")
    print(f"field absorption {label}: light "
          f"{field_absorption(field, MASS_LIGHT):.3f}, heavy "
          f"{field_absorption(field, MASS_HEAVY):.3f} eV")
print(f"tunnel exponent, 3 MV/cm, light mass: {tunnel_exponent:.1f}")
print(f"polaron shift: light {polaron_shift(MASS_LIGHT):.3f}, "
      f"heavy {polaron_shift(MASS_HEAVY):.3f} eV")
print(f"binding, fast: light {binding(MASS_LIGHT, EPS_FAST):.3f}, "
      f"heavy {binding(MASS_HEAVY, EPS_FAST):.3f} eV")
print(f"binding, static: light {binding(MASS_LIGHT, EPS_STATIC):.4f}, "
      f"heavy {binding(MASS_HEAVY, EPS_STATIC):.4f} eV")
print("no test failed")
```

Output:

```
FOUR-CATION MODEL (illustrates the cause)
cation charge 2.5 e, distance 0.21 nm
levels: vacancy -2.9, cation 1.0 eV
hopping 0.5 eV, decay length 0.1 nm
electron repulsion 1.5 eV
springs (eV/nm^2): [2400. 2600. 2800. 3000.]
relative cubic coefficient 3.0 1/nm
neutral displacements (nm): [-0.0215 -0.0191 -0.0172 -0.0157]
positive displacements (nm): [-0.0089 -0.0081 -0.0074 -0.0069]
outward force after loss (eV/nm): [23.34 22.73 22.26 21.89]
model thermal energy: 2.6645 eV
model vertical energy: 3.1547 eV
model excess: 0.4903 eV
heat from damped motion: 0.4903 eV
linear-force estimate: 0.3812 eV
excess, springs x100: 2.612 meV
estimate, springs x100: 2.608 meV
WORKED EXAMPLE (rough hafnia-like inputs)
thermal energy: 2.400 eV
Hf shift 0.010 nm, Hf mass 178.5 amu
phonon before 22, after 25 meV
coordinate shift: 2.6721 sqrt(amu) angstrom
final-state relaxation: 0.5338 eV
initial-state relaxation: 0.4134 eV
vertical ionization: 2.9338 eV
vertical capture release: 1.9866 eV
wavelength of thermal energy: 516.6 nm
wavelength of vertical energy: 422.6 nm
relaxation / final phonon: 21.35
zero-phonon energy: 2.4015 eV
zero-phonon weight at 0 K: 2.08e-09
mean capture release at 0 K: 1.9881 eV
0 K: mean 2.9354, Gaussian FWHM 0.290 eV
300 K: mean 2.9378, Gaussian FWHM 0.458 eV
400 K: mean 2.9390, Gaussian FWHM 0.522 eV
NEGLECTED EFFECTS (rough sizes)
permittivity: fast 4.4, static 25.0
electron masses 0.2, 1.0 m_e
LO phonon 70 meV
cubic anharmonicity: 16.0 meV
spin term kT ln2, 300 K: 17.9 meV
mode entropy term, 300 K: 3.3 meV
Poole-Frenkel 1 MV/cm: fast 0.362, static 0.152 eV
field absorption 1 MV/cm: light 0.124, heavy 0.072 eV
Poole-Frenkel 3 MV/cm: fast 0.627, static 0.263 eV
field absorption 3 MV/cm: light 0.258, heavy 0.151 eV
tunnel exponent, 3 MV/cm, light mass: 37.9
polaron shift: light 0.082, heavy 0.183 eV
binding, fast: light 0.141, heavy 0.703 eV
binding, static: light 0.0044, heavy 0.0218 eV
no test failed
```
